\section*{Logarithmic Trap Filling from a Capture Barrier That Rises with Charge}

\section{From trapped charge to barrier}

\textbf{Q.} Identical traps with a fixed capture rate fill exponentially and then stop. You say that current collapse in a GaN transistor can follow another law, because trapped charge raises the barrier for the next electron. Why should that rise be linear in the charge?

\textbf{A.} Take traps in a sheet at the surface of the AlGaN barrier layer, a distance $d$ above the channel. Let $n$ be the number of trapped electrons per area, so the sheet gains charge $-qn$ per area, with $q>0$. Suppose that the compensating charge $+qn$ appears wholly in the channel, which loses $n$ electrons per area. By Gauss's law the extra field lies between the two sheets and has magnitude $qn/\varepsilon$, where $\varepsilon$ is the permittivity of the layer. An electron moved from channel to surface works against this field over the distance $d$, so its energy at the surface rises by
\begin{equation}
q\,\frac{qn}{\varepsilon}\,d=\beta n,\qquad \beta=\frac{q^2d}{\varepsilon}.
\end{equation}
The capture barrier, measured from the channel Fermi level to the band edge at the surface, is then $\phi=\phi_0+\beta n$.

\textbf{Q.} That shifts the surface. Does it shift the barrier?

\textbf{A.} It does if the surface is the highest point on the electron's path, which I assume. If the top were at the channel interface, the surface charge would not raise it by $\beta n$, and the argument would fail. I also hold the Fermi level fixed relative to the band edge at the channel, and smear the trapped electrons into a uniform sheet. Both simplifications are sized below.

\section{The rate equation and its solution}

\textbf{Q.} Write the whole balance before you drop anything.

\textbf{A.} Let $N_T$ be the trap density, $r_0$ the initial capture rate per empty trap, $T_e$ the temperature of the electrons that supply the traps, and $\gamma$ a constant emission rate per filled trap. For a Boltzmann tail of supplying electrons,
\begin{equation}
\frac{dn}{dt}=r_0(N_T-n)\,e^{-n/n_0}-\gamma n,\qquad
n_0=\frac{k_BT_e}{\beta}.
\label{eq:full}
\end{equation}
The density $n_0$ raises the barrier by one $k_BT_e$. A constant $\gamma$ means that the trap level rises together with the surface band edge, so that the trap depth stays the same.

Now neglect emission, and let most traps remain empty, $n\ll N_T$. With $R_0=r_0N_T$,
\begin{equation}
\frac{dn}{dt}=R_0e^{-n/n_0}.
\label{eq:simple}
\end{equation}
Separate the variables and integrate from $n(0)=0$:
\begin{equation}
\int_0^n e^{n'/n_0}\,dn'=n_0\left(e^{n/n_0}-1\right)=R_0t .
\end{equation}
Divide by $n_0$, add one and take the logarithm:
\begin{equation}
n_L(t)=n_0\ln\!\left(1+\frac{t}{\tau}\right),\qquad \tau=\frac{n_0}{R_0}.
\label{eq:log}
\end{equation}
The subscript $L$ marks this solution of the simplified equation.

\textbf{Q.} At $t=0$ a pure logarithm of time would be minus infinity. What happens early?

\textbf{A.} The one inside the logarithm removes the divergence. For $t\ll\tau$,
\begin{equation}
n_L=n_0\left(\frac{t}{\tau}-\frac{t^2}{2\tau^2}+\cdots\right)
=R_0t\left(1-\frac{t}{2\tau}+\cdots\right).
\end{equation}
This is the linear regime. The barrier has risen by much less than $k_BT_e$, so each electron meets nearly the initial barrier. For $t\gg\tau$,
\begin{equation}
n_L\simeq n_0\ln\frac{t}{\tau},\qquad
\frac{dn_L}{d\ln t}=\frac{n_0t}{t+\tau}\to n_0 ,
\end{equation}
and each decade of time adds $n_0\ln10$. The slope contains neither the trap density nor the initial barrier; these enter through $\tau$.

\textbf{Q.} Could saturation or emission end the linear regime before the barrier does?

\textbf{A.} Call the right side of \eqref{eq:full} $f(n)$. Then $f(0)=R_0$, and by the product rule
\begin{equation}
f'(0)=-r_0-\frac{r_0N_T}{n_0}-\gamma=-\left(r_0+\frac1\tau+\gamma\right).
\end{equation}
Since $d^2n/dt^2=f'(n)f(n)$, Taylor expansion gives
\begin{equation}
n=R_0t\left[1-\frac t2\left(\frac1\tau+r_0+\gamma\right)+\cdots\right].
\end{equation}
The barrier ends the linear regime if $1/\tau$ dominates the bracket. Because $r_0\tau=n_0/N_T$, this requires $n_0\ll N_T$ and $\gamma\tau\ll1$. In the opposite limit, $n_0\gg N_T$, the exponential in \eqref{eq:full} stays near one. Without emission one then recovers your ordinary filling, $n=N_T(1-e^{-r_0t})$, and no logarithmic stage appears.

\textbf{Q.} Suppose the device was stressed before and still holds charge $n_i$.

\textbf{A.} Start the integral at $n_i$. Then $e^{n/n_0}-e^{n_i/n_0}=t/\tau$, and
\begin{equation}
n-n_i=n_0\ln\!\left(1+\frac{t}{\tau e^{n_i/n_0}}\right).
\end{equation}
The linear stage is longer by the factor $e^{n_i/n_0}$, while the final slope is unchanged.

\section{Where the logarithm ends}

\textbf{Q.} A logarithm grows without limit, but there are finitely many traps. You also threw emission away. How wrong can \eqref{eq:log} be?

\textbf{A.} It can be bounded from both sides. Since $n\ge0$, equation \eqref{eq:full} gives $dn/dt\le R_0e^{-n/n_0}$. Therefore
\begin{equation}
\frac{d}{dt}e^{n/n_0}=\frac{e^{n/n_0}}{n_0}\frac{dn}{dt}\le\frac1\tau ,
\end{equation}
and integration gives $n\le n_L$.

For the lower bound fix a final time $t$ with $n_L(t)<N_T$, and set $a=1-n_L(t)/N_T$. At every earlier time $t'$ we have $n(t')\le n_L(t)$, hence
\begin{equation}
\frac{dn}{dt'}\ge aR_0e^{-n/n_0}-\gamma n_L(t).
\end{equation}
Define $m(t')=n(t')+\gamma n_L(t)\,t'$. Its derivative cancels the last term. As $m\ge n$,
\begin{equation}
\frac{dm}{dt'}\ge aR_0e^{-n/n_0}\ge aR_0e^{-m/n_0}.
\end{equation}
Multiplying by $e^{m/n_0}/n_0$ and integrating up to $t$ gives $e^{m/n_0}\ge1+at/\tau$. Thus
\begin{equation}
n_0\ln\!\left(1+\frac{at}{\tau}\right)-\gamma t\,n_L(t)\le n(t)\le n_L(t).
\label{eq:bounds}
\end{equation}
The charge stays close to the logarithmic law while $n_L\ll N_T$ and $\gamma t\ll1$.

\textbf{Q.} Is the slope safe under the same conditions?

\textbf{A.} The slope can fail sooner, because capture becomes slow. On the logarithmic law the capture flux is $n_0/(t+\tau)$ and the emission flux is $\gamma n_0\ln(1+t/\tau)$. Emission is negligible in the slope if their ratio is small:
\begin{equation}
\gamma(t+\tau)\ln\!\left(1+\frac t\tau\right)\ll1 .
\label{eq:slope}
\end{equation}
If traps remain plentiful, filling finally stops where $R_0e^{-n/n_0}=\gamma n$. Multiplying by $e^{n/n_0}/(\gamma n_0)$ gives
\begin{equation}
\frac{n}{n_0}\,e^{n/n_0}=\frac1{\gamma\tau},\qquad
n_\infty=n_0W\!\left(\frac1{\gamma\tau}\right),
\end{equation}
where $W$ is the Lambert function, defined by $We^W=x$.

\textbf{Q.} And if emission is absent but the traps do run out?

\textbf{A.} Put $y=n/n_0$ and $\nu=N_T/n_0$. Then $d(t/\tau)=\nu e^y\,dy/(\nu-y)$. With $u=\nu-y$ the integral becomes
\begin{equation}
\frac t\tau=\nu e^\nu\int_{\nu-y}^{\nu}\frac{e^{-u}}u\,du
=\nu e^\nu\left[E_1(\nu-y)-E_1(\nu)\right],
\end{equation}
where $E_1(x)=\int_x^\infty e^{-u}u^{-1}du$. This expression follows the filling through to saturation.

\section{What a measured logarithm would prove}

\textbf{Q.} If I measure a logarithm, have I shown that the barrier is linear?

\textbf{A.} You have, over the range of $n$ covered and to the accuracy of the fit, if you already know that the rate depends on $n$ alone through a barrier, with a fixed prefactor. From \eqref{eq:log}, $1+t/\tau=e^{n/n_0}$, so $dn/dt=n_0/(\tau+t)=R_0e^{-n/n_0}$, and the exponent is linear. For comparison, I integrated the rate $R_0e^{-(n/n_0)^2}$. The charge added between $t/\tau=10^6$ and $10^7$ was 0.62 of that added between $10^2$ and $10^3$. For the linear barrier this ratio was 1.00. A short window hides the difference: over two or three late decades the quadratic law departs from a straight line in $\ln t$ by only about 2\% of the change in $n$.

Without that prior knowledge the answer is no. Consider traps with fixed barriers $xk_BT_e$, spread evenly over $0<x<X$, each capturing at the rate $re^{-x}$. The filled fraction is
\begin{equation}
F=\frac1X\int_0^X\left[1-\exp(-rte^{-x})\right]dx .
\end{equation}
Differentiate with respect to $\ln t$ and substitute $w=rte^{-x}$, $dx=-dw/w$:
\begin{equation}
\frac{dF}{d\ln t}=\frac1X\int_{rte^{-X}}^{rt}e^{-w}dw
=\frac{e^{-rte^{-X}}-e^{-rt}}X\simeq\frac1X
\end{equation}
for $1\ll rt\ll e^X$. This too is logarithmic, with no feedback at all.

\section{Numbers for an AlGaN/GaN access region}

\textbf{Q.} Give me a case in which these conditions can be judged.

\textbf{A.} Take the drain-side access region under on-state stress, when a large current heats the electrons. I choose round values: $d=25$ nm, relative permittivity 9, channel density $8\times10^{12}$ cm$^{-2}$, $N_T=10^{13}$ cm$^{-2}$, $\phi_0=1.4$ eV, $T_e=600$ K and a lattice at 350 K. The traps lie 1.2 eV below the surface band edge. A balance between field heating and optical-phonon loss shows that holding the whole channel at 600 K takes roughly 0.4 to 1 A/mm for mobilities of 800 to 1500 cm$^2$/Vs and loss times of 1 to 0.35 ps, and more for shorter times. At 0.1 A/mm, as in semi-on stress, the undepleted region stays within about 20 K of the lattice; the hot electrons are then in the depleted zone near the gate, which this example does not describe.

With $k_BT_e=0.0517$ eV and $\beta=0.503$ eV per $10^{12}$ cm$^{-2}$,
\begin{equation}
n_0=\frac{0.0517}{0.503}\times10^{12}=1.03\times10^{11}\ \mathrm{cm^{-2}}.
\end{equation}
The capture rate is $r_0=\sigma vN_ce^{-\phi_0/k_BT_e}$. Here $\sigma=10^{-15}$ cm$^2$ is the cross-section, $v=\sqrt{8k_BT_e/\pi m}$ the mean thermal speed, $N_c=2(2\pi mk_BT_e/h^2)^{3/2}$ the band density of states, and $m$ is 0.22 electron masses. The prefactor is $2.38\times10^{11}$ s$^{-1}$, so $r_0=0.413$ s$^{-1}$ and $R_0=4.13\times10^{12}$ cm$^{-2}$s$^{-1}$. Hence
\begin{equation}
\tau=\frac{1.029\times10^{11}}{4.134\times10^{12}}\ \mathrm s=24.9\ \mathrm{ms}.
\end{equation}

The linear law is 10\% above \eqref{eq:log} at 5.1 ms. At 1 ms the two give $4.13\times10^9$ and $4.05\times10^9$ cm$^{-2}$. At 100 s equation \eqref{eq:log} gives $8.5\times10^{11}$ cm$^{-2}$, whereas fixed-barrier filling would have drawn off the whole channel density within about 4 s. The logarithmic slope is $2.37\times10^{11}$ cm$^{-2}$ per decade, or 3.0\% of the initial channel density. After 100 s the channel has lost 10.7\% of its electrons. At fixed mobility its sheet resistance has risen by the factor $1/(1-0.107)=1.12$.

\textbf{Q.} Were the traps empty at the start, and do they hold their electrons?

\textbf{A.} With the surface band edge 1.4 eV above the Fermi level at rest, the trap level lies 0.2 eV above it. At the lattice temperature $T$ the thermal occupation is then $N_T/(1+e^{0.2\,\mathrm{eV}/k_BT})=1.3\times10^{10}$ cm$^{-2}$, or 13\% of $n_0$. If 1.4 eV is instead the barrier with the traps empty, the preload raises the trap level and so limits itself to a somewhat smaller value. It then lengthens the linear stage by less than $e^{0.13}\simeq1.14$. This occupation is reached only after a rest long compared with $1/\gamma$. With the emission estimate below, the charge left by a 100 s stress needs about a day at 350 K, and about eight months at 300 K, to fall to $n_0$.

As for emission, the vertical field helps electrons tunnel out. An estimate that includes this gives $\gamma=6.5\times10^{-5}$ s$^{-1}$ at the field reached after 100 s. Then $\gamma t=0.0065$, and the ratio in \eqref{eq:slope} is about 0.05. With $\gamma$ held at that value, the two fluxes evaluated on the logarithmic law become equal near 1400 s, or near 950 s if $\gamma$ keeps growing with the field. In the actual solution they meet only as $t\to\infty$, but at 1400 s the slope $dn/d\ln t$ has fallen to about $0.6\,n_0$, so this logarithm has a limited life. The crossing times below are meant in the same sense. The lower bound in \eqref{eq:bounds} at 100 s is $8.4\times10^{11}$ cm$^{-2}$, within 2\% of $n_L$. This $\gamma$ is uncertain by orders of magnitude. The density form of the tunnelling gain given below, taken for a uniform field with no surface wall, makes it ten times smaller. If the traps are donors, which attract the electron when empty, Poole--Frenkel lowering of 0.21 to 0.28 eV alone gives $5\times10^{-4}$ to $5\times10^{-3}$ s$^{-1}$, and, with capture left unchanged, the fluxes become equal after about 210 to 30 s. That lowering is the value for an isolated centre; for $10^{13}$ cm$^{-2}$ donors on a square lattice it is only 0.11 to 0.13 eV. The isolated-centre lowering applied to capture as well would add 50 to 70\% to the charge at 100 s, more than any one of the five corrections sized in the next section. A lattice at 400 K instead of 350 K gives $4\times10^{-3}$ s$^{-1}$ and about 34 s. In such cases the logarithm can end within the stress time.

\section{What the model leaves out}

\textbf{Q.} If tunnelling helps electrons out, it must also help them in.

\textbf{A.} It does, and this may be the largest of the five corrections I sized, though its size is uncertain. Treating the layer as a triangular barrier, a semiclassical estimate of the transmitted flux multiplies the capture rate by 4.9 at the start and by 7.7 at the charge reached after 100 s in the simple law. A constant gain $g$ would replace $\tau$ by $\tau/g$ and add about $n_0\ln g$ at late times. These two gains would add $1.6\times10^{11}$ and $2.1\times10^{11}$ cm$^{-2}$. Integrating with the changing gain adds $2.2\times10^{11}$ cm$^{-2}$, or 25\% of $n_L$. The early stage is affected more: with the initial gain alone, $\tau$ falls to about 5 ms and the 10\% point of the linear law to about 1 ms. These figures depend on how capture is modelled. If the rate follows the local electron density at the trap instead of the flux, the gain in a uniform field $F$ is $\exp[\hbar^2q^2F^2/24m(k_BT_e)^3]$. This is only 1.4 at the start and 1.7 at the end, and it adds about 6\% to the charge at 100 s. That formula lets the band edge keep rising past the trap, whereas these traps lie against the surface. For a trap 0.3 to 1 nm from a hard or 2 eV wall, the density at zero field is only 0.03 to 0.4 of the classical value, and the field multiplies it by 2.3 to 4.6 at the start and 3.2 to 7.8 at the end. The charge at 100 s then rises by 14 to 26\% if $\sigma$ is taken to absorb the effect of the wall, and changes by $-21$ to $+3\%$ if it is not.

\textbf{Q.} At these densities the trapped electrons are separate points, not a sheet.

\textbf{A.} Let $v(r)$ now be the energy that one trapped electron and its image add at lateral distance $r$. For $nA$ independently placed electrons on an area $A$, the average capture factor is
\begin{equation}
\left[1-\frac1A\int\left(1-e^{-v/k_BT_e}\right)d^2r\right]^{nA}
\to\exp\!\left[-n\int\left(1-e^{-v/k_BT_e}\right)d^2r\right]
\end{equation}
for large $A$. The exponent is still linear in $n$, so the logarithm survives with an effective $\beta$. Since $1-e^{-x}\le x$, this $\beta$ cannot exceed the smooth value $\int v\,d^2r$. If the permittivity above the surface is taken equal to that of the layer, so that a single image suffices, it is 0.92 of the smooth value here, and the charge at 100 s rises by 7\%. With air above the surface the ratio is 0.82 and the rise 19\%. Independent placement also overstates the effect, because capture favours sites far from electrons already trapped. For equal permittivities and the finite trap number included, sequential capture raises the charge at 100 s by about 3\% instead of 6\%, and the late slope by about 2\% instead of 7\%. All this treats only the trapped electrons as points. If the channel electrons are balanced by $8\times10^{12}$ cm$^{-2}$ positive surface charges placed at random, these spread the band edge 1 to 2 nm below the surface by 0.16 to 0.18 eV rms, about $3k_BT_e$, for equal permittivities, and by 0.26 to 0.31 eV with air above; the traps are then no longer identical. A Gaussian spread of fixed barriers of 0.1 to 0.2 eV rms, with the finite trap number included, raises the charge at 100 s by 12 to 31\% and lowers the late slope by 7 to 15\%; at 0.3 eV the changes are $+50\%$ and $-20\%$. This effect is not among the five corrections.

\textbf{Q.} What remains when everything acts together?

\textbf{A.} Taken singly, the finite trap number changes the charge at 100 s by $-0.9\%$, the falling channel Fermi level by $-5.6\%$, and emission by $-0.3\%$. The Fermi-level figure uses a single subband in a triangular well; a self-consistent solution with all subbands at 600 K gives about $-3\%$. All five effects together give $1.06\times10^{12}$ cm$^{-2}$, 25\% above $n_L$. The charge added from 10 to 100 s changes by $+4\%$. That small change in slope is partly a cancellation: taken singly, discreteness raises the late slope by about 8\% and tunnelling by 6\%, while the falling Fermi level lowers it by 6.5\%, and emission and the finite trap number by about 1\% each. The combined figures use the flux form of the tunnelling gain, independent placement and a constant $T_e$, and carry their uncertainty.

\textbf{Q.} How close is this to a real transistor?

\textbf{A.} The layer thickness and channel density are typical of AlGaN/GaN devices. A relative permittivity of 10.3 and a mass of 0.26, closer to AlGaN along the growth direction, would raise $n_0$ by 14\% and the charge at 100 s by 15\%, and lower $\gamma$ by about a quarter. The trap density, cross-section, trap depth and surface barrier are rough assumptions that depend on the surface treatment. The assumption most plainly broken is a uniform, constant electron temperature with a Maxwellian tail, since heating is concentrated near the drain-side gate edge. Even in a uniform region, $T_e$ stays constant only at fixed lateral field. At fixed current and mobility the remaining electrons move faster as the channel empties; the heating balance used above then takes $T_e$ to about 690 to 740 K by 100 s, raises the charge by roughly 60 to 90\%, and makes the charge added from 10 to 100 s two to three times larger. This feedback exceeds all five corrections together, and with it the slope is no longer $n_0$. The model also lets electrons keep $T_e$ across the barrier layer, although an electron crossing it emits about two optical phonons; this loss is not sized here. With all else fixed, raising $T_e$ from 600 to 660 K increases the charge at 100 s by 44\%: $n_0$ grows by 10\%, and $\tau$ shrinks about thirteenfold. Near $T_e=1700$ K the simple law would reach the whole channel density within 100 s, so the example does not extend to much hotter electrons. The vertical field in the barrier layer, 0.55 to 0.72 MV/cm on the simple law and 0.76 MV/cm with all five effects, and about 1.6 MV/cm on the channel side of the interface, is below the rough 3 MV/cm breakdown field of GaN, but the lateral peak at the gate edge is not modelled. The predicted charge is thus an estimate for a uniform region, not a forecast for a given device. The numerical output lists the remaining values.

\section*{Computed values}
\begin{verbatim}
barrier layer 25 nm, relative permittivity 9.0
effective mass 0.22 m_e, cross-section 1.0e-15 cm2
channel density 8.00e+12 cm^-2
trap density 1.00e+13 cm^-2
initial barrier 1.40 eV, trap depth 1.20 eV
conduction-band step 0.35 eV
electrons 600 K, lattice 350 K
stress time 100 s
k Te = 0.05170 eV
beta = 0.5026 eV per 1e12 cm^-2
n0 = 1.0286e+11 cm^-2, N_T/n0 = 97.22
attempt rate at Te = 2.3762e+11 s^-1
initial rate per trap r0 = 0.4134 s^-1
initial filling rate R0 = 4.1343e+12 cm^-2 s^-1
tau = 24.881 ms
linear law 10% too high at 0.2065 tau = 5.137 ms
n0 ln(t/tau) 1% low at 28.93 tau = 0.7197 s
t=0.001 s: log law 4.0534e+09, linear 4.1343e+09 cm^-2
t=0.01 s: log law 3.4752e+10, linear 4.1343e+10 cm^-2
t=0.1 s: log law 1.6595e+11, linear 4.1343e+11 cm^-2
t=1 s: log law 3.8247e+11, linear 4.1343e+12 cm^-2
t=10 s: log law 6.1706e+11, linear 4.1343e+13 cm^-2
t=100 s: log law 8.5368e+11, linear 4.1343e+14 cm^-2
slope 2.3685e+11 cm^-2 per decade
slope / channel density 2.96 % per decade
barrier rise at end 0.4291 eV
channel loss at end 10.67 %
sheet-resistance ratio at end 1.1195
without feedback: filled fraction at end 1.000000
traps filled at rest 1.317e+10 cm^-2
capture rate per trap at rest 5.605e-10 s^-1
emission rate: no field 4.251e-07, end field 6.468e-05 s^-1
emission flux equals capture flux at 1412.3 s
lower bound at end, constant end-field e: 8.3898e+11 cm^-2
vertical field: start 0.548, end 0.719 MV/cm
tunnelling capture gain: start 4.87, end 7.72
discrete-charge beta / smooth beta = 0.9220
n at end with finite traps: 8.4573e+11 cm^-2 (-0.93 %)
n at end with Fermi level: 8.0568e+11 cm^-2 (-5.62 %)
n at end with tunnelling: 1.0702e+12 cm^-2 (+25.37 %)
n at end with emission: 8.5131e+11 cm^-2 (-0.28 %)
n at end with discrete: 9.1688e+11 cm^-2 (+7.40 %)
n at end, all five: 1.0646e+12 cm^-2 (+24.71 %)
last-decade slope, all five: 2.4621e+11 cm^-2 (+3.95 %)
log law at Te=660 K: 1.2283e+12 cm^-2 (+43.89 %)
late/early decade slope: linear barrier 1.0039, quadratic 0.6181
\end{verbatim}
